# Photodiode Capacitance and Amplifier Voltage Noise: Frequency-Squared Density, Bandwidth-Cubed Variance

**Q.** You say that the capacitance of a photodiode makes a receiver noisy. An ideal capacitor dissipates nothing and has no thermal noise source of its own. Where would the noise come from?

**A.** From the amplifier. Its input transistor has a fluctuating voltage, and a fluctuating voltage across a capacitor requires a current. The capacitor only converts one into the other. Start with it alone, with a voltage $v(t)$ across it:

$$i(t)=C\,\frac{dv}{dt}.$$

The algebra here is in atomic units, with the elementary charge equal to 1 and temperature $T$ written as an energy. Circuit laws keep their usual form. Numbers will be in engineering units.

**Q.** A steady noise voltage has zero average slope, so the average current is zero.

**A.** Yes, but its mean square is not. Let $v$ be stationary with zero mean, and band-limited so that its derivative exists. Define

$$R_v(\tau)=\langle v(t)v(t+\tau)\rangle=\int_0^\infty S_v(f)\cos(2\pi f\tau)\,df .$$

This fixes the convention: $S_v$ is a one-sided power density, in V²/Hz, and its integral over positive frequencies is the variance. Differentiating once with respect to $\tau$ and then shifting the time origin gives

$$R_v'(\tau)=\langle v(t)\,v'(t+\tau)\rangle=\langle v(t-\tau)\,v'(t)\rangle .$$

A second derivative acts on $v(t-\tau)$ and brings a minus sign:

$$R_v''(\tau)=-\langle v'(t-\tau)\,v'(t)\rangle .$$

The current therefore has the autocovariance

$$R_i(\tau)=-C^2R_v''(\tau)=\int_0^\infty (2\pi f)^2C^2S_v(f)\cos(2\pi f\tau)\,df ,$$

where the minus sign cancels the one from differentiating the cosine twice. Reading off the density,

$$S_i(f)=(2\pi fC)^2S_v(f).$$

If $S_v=e_n^2$ is independent of frequency, the current power density grows as $f^2$. The amplitude density, its square root in A/√Hz, grows as $f$. "Frequency squared" refers to the power density.

**Q.** That is a capacitor with a noise voltage imposed on it. In a transimpedance amplifier, feedback holds the input node at virtual ground. With no voltage on the diode there is no current.

**A.** Feedback holds the voltage that the amplifier *senses* near zero, and that voltage includes the noise. Let the node voltage be $v_1$ and the noise voltage $v_n$, of density $e_n^2$, and let a noiseless port that draws no current sense their sum. With gain $A$,

$$v_{\rm out}=-A(v_1+v_n).$$

As long as $v_{\rm out}/A$ is small compared with $v_n$, $v_1\approx -v_n$. The node then follows the noise with opposite sign, and every capacitance on it must be charged and discharged. Near the edge of the amplifier's band this approximation fails, and the full circuit is needed.

**Q.** Then show me the whole circuit, with finite gain.

**A.** The capacitances from node to ground are $C_d$ of the diode, $C_p$ of the pads and $C_a$ of the amplifier input. The feedback branch, a resistor $R_f$ in parallel with $C_f$, has admittance $Y_f=G+sC_f$, with $G=1/R_f$, $s=2\pi jf$ and $j^2=-1$. A photocurrent $i$ entering the node divides between ground and feedback:

$$i=s(C_d+C_p+C_a)v_1+Y_f(v_1-v_{\rm out})=Y v_1-Y_fv_{\rm out},$$

$$Y=G+sC,\qquad C=C_d+C_p+C_a+C_f .$$

The amplifier equation gives $v_1=-v_{\rm out}/A-v_n$. Inserting it,

$$i=-\frac{Y}{A}v_{\rm out}-Yv_n-Y_fv_{\rm out}
\quad\Rightarrow\quad
v_{\rm out}=-\frac{i+Yv_n}{Y_f+Y/A}.$$

The noise enters in the same place as the photocurrent, as the current $Yv_n$. The denominator, which contains the gain, is common to both. The gain therefore shapes the output spectrum but does not change the ratio of noise to signal at a given frequency. The feedback branch affects that ratio only through its admittance, which is part of $Y$. Since $|Y|^2=G^2+(2\pi fC)^2$,

$$S_i(f)=e_n^2\left[G^2+(2\pi fC)^2\right].$$

**Q.** So the law is not $f^2$ after all. There is a constant.

**A.** The two terms are equal at the corner frequency

$$f_z=\frac{G}{2\pi C}=\frac{1}{2\pi R_fC}.$$

Well below it the density is flat; well above it the density goes as $f^2$.

**Q.** And the cubic law?

**A.** First take a sharp band: everything from 0 to $B$ passes with equal gain, and nothing above. Then

$$\sigma^2=\int_0^B S_i\,df=e_n^2\left[G^2B+\frac{(2\pi C)^2B^3}{3}\right].$$

For $B\gg f_z$ the second term dominates:

$$\sigma^2\simeq\frac{(2\pi Ce_n)^2B^3}{3}.$$

One power of $B$ comes from the width of the band, and two come from the density at its upper edge. The rms current grows as $B^{3/2}$.

To see how the law is approached, use $2\pi C=G/f_z$ and set $r=B/f_z$. Then $\sigma^2=e_n^2G^2f_z(r+r^3/3)$, and the local exponent is

$$\frac{d\ln\sigma^2}{d\ln B}=\frac{r(1+r^2)}{r+r^3/3}=\frac{1+r^2}{1+r^2/3}.$$

It runs from 1 for small $r$ to 3 for large $r$. Here $e_n$, $C$ and $R_f$ are held fixed while $B$ varies.

**Q.** Put numbers in.

**A.** Take a waveguide photodiode at 1310 nm with a bipolar amplifier. The round values are $e_n=1$ nV/√Hz, $R_f=2000$ ohm, $B=10$ GHz, $C_d=30$ fF, $C_p=25$ fF and $C_a=60$ fF. A value $C_f=10.75$ fF follows from the loop response discussed below. The sum is $C=125.8$ fF, and $f_z=0.633$ GHz.

At the band edge, $2\pi BC=7.90\times10^{-3}$ S. Multiplying by 1 nV/√Hz gives 7.90 pA/√Hz, or 62.4 pA²/Hz as a power density. At 1 GHz the amplitude density is 0.790 pA/√Hz: ten times less in amplitude, a hundred times less in power. The capacitive variance is one third of the edge density times the bandwidth:

$$\sigma_C^2=\tfrac13\,(62.43\times10^{-24})(10^{10})\ \text{A}^2=0.208\ \mu\text{A}^2,\qquad \sigma_C=0.456\ \mu\text{A}.$$

In atomic units of current this rms value is $6.89\times10^{-5}$. Including the $G$ term changes it to 0.459 μA. The local exponent is 2.976 at 10 GHz and 1.007 at $0.1f_z$, so this example lies well inside the cubic regime for the voltage-noise contribution.

**Q.** Those numbers come from the formula. Does a noise voltage in time behave this way?

**A.** A random voltage record of $2^{20}$ samples, taken at $32B$, was limited to $B/4$, $B/2$ and $B$ and differentiated by finite differences. The variances of $C\,dv/dt$ gave an exponent of 2.993 in bandwidth. The spectrum of the widest record gave an exponent of 1.984 in frequency.

The rms current at $B$ was 0.453 μA, which is 0.7% below the formula. A finite record explains a deviation of this size. It has $M=2^{20}/32=32768$ independent frequencies in the band, each with a power that scatters by 100% of its mean. With weights $f^2$, the relative scatter of the variance is

$$\frac{\sqrt{\sum f^4}}{\sum f^2}\simeq\frac{\sqrt{M/5}}{M/3}=\frac{3}{\sqrt{5M}}=0.7\%,$$

or about 0.4% for the rms. The deviation is just under two standard deviations.

**Q.** No real receiver has a sharp band edge. If the noise rises as $f^2$, the tail of the filter must matter.

**A.** It matters a great deal. For a response $H(f/B)$ of fixed shape, normalized to $H(0)=1$, substitute $x=f/B$:

$$\sigma_C^2=K(2\pi Ce_n)^2B^3,\qquad K=\int_0^\infty x^2|H(x)|^2\,dx .$$

The cube survives because $x^2$ and $dx$ carry three powers of $B$ between them. The number $K$ depends on the shape, and it may be infinite. If $|H|$ falls as $x^{-p}$, the integrand falls as $x^{2-2p}$, and convergence requires $p>3/2$. A single pole, $|H|^2=1/(1+x^2)$, fails:

$$\int_0^X\frac{x^2}{1+x^2}\,dx=X-\arctan X,$$

which is 8.53 at $X=10$ and 98.4 at $X=100$. In that case the variance is set by whatever cuts off the band further up, and $B$ alone does not determine it.

**Q.** What does the feedback loop itself do?

**A.** Suppose the amplifier is an integrator, $A=\omega_u/s$. The denominator found earlier becomes

$$Y_f+\frac{Y}{A}=G\left[1+s\left(R_fC_f+\frac1{\omega_u}\right)+s^2\frac{R_fC}{\omega_u}\right].$$

This has two poles, with $\omega_0^2=\omega_u/(R_fC)$. Choose $C_f$ so that the coefficient of $s$ is $\sqrt2/\omega_0$, and set $B=\omega_0/2\pi$. With $s/\omega_0=jx$,

$$\frac{1}{|H|^2}=\left|1-x^2+j\sqrt2\,x\right|^2=(1-x^2)^2+2x^2=1+x^4 .$$

This is the two-pole Butterworth response, and $B$ is now its half-power frequency. Two integrals are needed, one for the $G$ term and one for the capacitive term. The substitution $x\to1/x$ turns one into the other:

$$J=\int_0^\infty\frac{dx}{1+x^4}=\int_0^\infty\frac{x^2\,dx}{1+x^4}.$$

Add them, divide numerator and denominator by $x^2$, and set $w=x-1/x$. Then $dw=(1+1/x^2)\,dx$ and $x^2+1/x^2=w^2+2$, so

$$2J=\int_0^\infty\frac{1+1/x^2}{x^2+1/x^2}\,dx=\int_{-\infty}^{\infty}\frac{dw}{w^2+2}=\frac{\pi}{\sqrt2}.$$

Hence $K=J=\pi/(2\sqrt2)=1.111$, against $1/3$ for the sharp band. Dividing the output variance by $R_f^2$, the squared low-frequency gain, gives

$$\sigma_{\rm loop}^2=\frac{\pi}{2\sqrt2}\,e_n^2\left[G^2B+(2\pi C)^2B^3\right].$$

For the example the rms is 0.834 μA, compared with 0.459 μA for the sharp band at the same $B$, $e_n$, $C$ and $R_f$. About 78% of this variance lies above $B$ and 30% above $3B$, so the value relies on $e_n$ staying white and the amplifier staying an integrator far beyond the band. A quoted noise current means little without the filter that goes with it.

**Q.** You kept $R_f$ fixed while raising $B$. Can a designer do that?

**A.** Only with a faster amplifier or a smaller capacitance. The loop needs $\omega_u=\omega_0^2R_fC$, which here is a unity-gain frequency of 158 GHz. Doubling $B$ at fixed $R_f$ and $C$ would require four times as much. If $\omega_u$ and $C$ are fixed instead, then $R_f=\omega_u/(\omega_0^2C)$ must fall as $B^{-2}$. The thermal current density of the resistor, $4T/R_f$, then rises as $B^2$, and its variance over the band rises as $B^3$. That second cubic law comes from the limited amplifier, not from voltage noise on the capacitance. It is exact only at fixed total $C$. If the other capacitances are fixed, $C_f$ must grow with $B$ to keep the shape of the response, and the rise is steeper: with the values of the example the local exponent is 3.09 at 10 GHz and 3.3 at 40 GHz.

**Q.** The resistor does have noise of its own, then. And where is the dark current?

**A.** Both belong to the white current noise, with density

$$S_w=4TG+2I_{\rm base}+2I_{\rm dark}.$$

For numbers in SI units, restore Boltzmann's constant in the first term and the elementary charge in the other two. Over the sharp band at 300 K the resistor gives 0.288 μA rms, a base current of 5 μA gives 0.127 μA, and a dark current of 50 nA gives 0.013 μA. These variances grow as $B$. Independent variances add:

$$\sigma_{\rm tot}^2=0.459^2+0.288^2+0.127^2+0.013^2\approx0.310\ \mu\text{A}^2,$$

so the total is 0.556 μA in the dark. With light, a photocurrent of 20 μA adds shot noise of 0.253 μA.

In the sharp band, the white and capacitive variances are equal when $S_wB=(2\pi Ce_n)^2B^3/3$, that is, at

$$B=\frac{\sqrt{3S_w}}{2\pi Ce_n}=6.9\ \text{GHz}.$$

At 10 GHz the total is therefore not cubic. Its local exponent weights the capacitive part by 3 and the rest by 1: $(3\times0.208+0.102)/0.310\approx2.3$. With the two-pole response, $K=J$ replaces the factor $1/3$ by 1 relative to the white part. At fixed total $C$, the two variances are then equal at a bandwidth lower by $\sqrt3$, 4.0 GHz, and the exponent at 10 GHz is about 2.7. If $R_f$ and the other capacitances are fixed instead, $C_f$ must shrink as $B$ grows to keep the shape of the response, and both values are lower, 3.5 GHz and about 2.6.

**Q.** What does 0.456 μA mean in light?

**A.** The photon energy is 0.946 eV. With an assumed quantum efficiency of 0.8 the responsivity is $0.8/0.946=0.845$ A/W. The optical power whose photocurrent equals the capacitive rms noise is 0.54 μW; for the total dark noise it is 0.66 μW. Both values are for the sharp band. Detecting bits takes more: if the noise is Gaussian and equal on both signal levels, an error rate of $10^{-9}$ requires the levels to be 12 times the rms noise apart.

**Q.** You placed the noise voltage behind all the capacitance, including the transistor's own. Is that justified?

**A.** It depends on its origin. Collector-current noise, expressed as a voltage at the controlling junction, does sit behind $C_a$. Noise from the base resistance sits in front of it. In that case the voltage across $C_a$ is the sensed one, $v_s=v_1+v_n=-v_{\rm out}/A$, and current balance reads

$$i=(Y-sC_a)v_1+sC_av_s-Y_fv_{\rm out}.$$

Substituting $v_1=v_s-v_n$ gives an equivalent current $(Y-sC_a)v_n$. The signal drop in the base resistance $r_b$ turns $v_s$ in this substitution into $v_s(1+sr_bC_a)$, which changes only the term proportional to $v_{\rm out}$, so this equivalent current holds for any $r_b$. The capacitance $C_a$ has dropped out. Were all of $e_n$ of this kind, the capacitive rms current would be $0.456\times65.8/125.8=0.24$ μA. Both powers survive, but the coefficient changes. If $e_n^2$ is the sum of independent parts of both kinds, the result lies between these cases, apart from the effect of $r_b$ on the part that sits behind $C_a$; for $r_b=60$ ohm that case changes from 0.459 to 0.464 μA.

**Q.** How far is the rest of the example from a real device?

**A.** The values are rough but typical in size for an integrated receiver: tens of femtofarads, tens of nanoamperes of dark current, about 1 nV/√Hz. An integrating amplifier with a unity-gain frequency of 158 GHz is demanding, and real ones have further poles that alter $H$ and hence $K$. Other omissions include these:

- **Input conductance.** The port was assumed to draw no signal current. For an ideal junction, a base current of 5 μA implies an input conductance $I_{\rm base}/T$ of 0.19 mS. For voltage noise behind the junction it adds to $G$ in $Y$, but not in the resistor's thermal noise; for base-resistance noise it drops out, like $C_a$. The corner $f_z$ moves to 0.88 GHz, while the rms current due to $e_n$ in the sharp band rises only from 0.459 to 0.461 μA.
- **Correlation.** I took base-current noise as independent of $v_n$. The cross term in the density cannot exceed $2|Y|e_n\sqrt{2I_{\rm base}}$ in magnitude, which integrates to at most 49% of the capacitive variance, with either sign. The total dark noise then lies between 0.46 and 0.64 μA.
- **Temperature.** At 358 K, $e_n^2$ rises by 19% if it is proportional to $T$, as for a fixed base resistance. For collector shot noise at fixed collector current it is proportional to $T^2$ and rises by 42%. With an assumed activation energy of 0.35 eV the dark current reaches about 450 nA, yet its shot noise is still only 0.038 μA.
- **Series resistance.** A resistance $R_s=50$ ohm in the diode has a thermal voltage in series with $C_d$. It is equivalent to a photocurrent $sC_d$ times that voltage, so it too has an $f^2$ density, $4TR_s(2\pi fC_d)^2$. It adds 4.7% of the capacitive variance. The same resistance raises the variance due to $e_n$ by 0.6%.
- **Low-frequency noise.** If the voltage density is $e_n^2(1+f_c/f)$, the extra capacitive variance is $(2\pi Ce_n)^2f_cB^2/2$, a fraction $3f_c/(2B)$ of the cubic term. For $f_c=1$ MHz this is 0.015%.
- **Transit time.** For uniform generation over 500 nm and equal carrier velocities of $6\times10^6$ cm/s, the signal loss at 10 GHz raises the referred density there by 1.5%. This assumes saturated velocities, which holes of low mobility, as in InGaAs, may not reach at the field given below; with holes at $2.7\times10^6$ cm/s the rise is 5.7%.

Avalanche gain and changes of dark current with bias are not modelled; the applied field, for 1 V over 500 nm, is 0.02 MV/cm. The classical form of thermal noise is safe, since the quantum of energy at 10 GHz is 0.0016 of the thermal energy.

**Q.** Then what should I do about the capacitance?

**A.** At fixed $e_n$, $B$ and filter shape, halving the total $C$ halves the capacitive rms current. Halving $C_d$ alone, with $C_f$ unchanged, removes 15 fF of 125.8 fF, or 12%, because the pads and the transistor remain. A larger transistor may lower $e_n$ but raise $C_a$. For voltage noise that sits behind $C_a$, the quantity to reduce is the product $e_nC$; for base-resistance noise it is $e_n(C-C_a)$. The white noise that comes with each choice must be counted as well. The values used here are listed in the numerical output below.

## Numbers as computed

```
Voltage noise e_n: 1 nV/sqrt(Hz)
Bandwidth B: 10 GHz
Feedback resistance R_f: 2000 ohm
Diode capacitance C_d: 30 fF
Pad capacitance C_p: 25 fF
Amplifier input capacitance C_a: 60 fF
Feedback capacitance C_f (solved): 10.75 fF
Total capacitance C: 125.8 fF
Unity-gain frequency needed: 158 GHz
Corner frequency f_z: 0.6328 GHz
Capacitive amplitude density at 1 GHz: 0.7901 pA/sqrt(Hz)
Capacitive amplitude density at 5 GHz: 3.951 pA/sqrt(Hz)
Capacitive amplitude density at 10 GHz: 7.901 pA/sqrt(Hz)
Capacitive power density at B: 62.43 pA^2/Hz
Capacitive variance, sharp band: 0.2081 uA^2
Capacitive rms current, sharp band: 0.4562 uA
Same in atomic units: 6.887e-05 a.u.
Rms current of e_n with G included: 0.4589 uA
Random records: rms current at B: 0.4531 uA
Random records: exponent of f in density: 1.984
Random records: exponent of B in variance: 2.993
Exponent of B at B, G included: 2.976
Exponent of B at 0.1 f_z, G included: 1.007
K, two-pole Butterworth: 1.1107
K, one pole, cut at 10 B: 8.529
K, one pole, cut at 100 B: 98.44
Rms current of e_n, two-pole closed loop: 0.8344 uA
Temperature T: 300 K
Rms thermal noise of R_f, sharp band: 0.2878 uA
Base current: 5 uA
Rms base shot noise: 0.1266 uA
Dark current: 50 nA
Rms dark shot noise: 0.01266 uA
Photocurrent when lit: 20 uA
Rms photocurrent shot noise: 0.2532 uA
Total rms current in the dark, sharp band: 0.5564 uA
Bandwidth where white and capacitive parts match: 6.898 GHz
Wavelength: 1310 nm
Photon energy: 0.9464 eV
Responsivity at quantum efficiency 0.8: 0.8453 A/W
Optical power equal to capacitive rms: 0.5397 uW
Optical power equal to total dark rms: 0.6583 uW
1/f corner of voltage noise: 1 MHz
1/f part / capacitive variance: 0.015 %
Correlation with base noise, upper bound / capacitive variance: 48.8 %
Diode series resistance R_s: 50 ohm
Rise of e_n variance due to R_s: 0.59 %
Thermal noise of R_s / capacitive variance: 4.71 %
Transit time (500 nm at 6e6 cm/s): 8.33 ps
Rise of referred density at B due to transit: 1.54 %
Diode field at 1 V over 500 nm: 0.02 MV/cm
Hot operating temperature: 358 K
Rise of e_n^2 when hot, if proportional to T: 19.3 %
Dark current when hot (activation 0.35 eV): 448 nA
Rms dark shot noise when hot: 0.0379 uA
Photon energy at B / thermal energy: 0.0016
```
